\paragraph{On the statement.}
A wafer spins at angular speed $\Omega$ on a belt that moves at speed $V$, and is polished for a time $t$ at pressure $P$ with Preston coefficient $k_p$. For $\Omega r\ll V$, the first azimuthal harmonic of the depth removed on the circle of radius $r$ has the amplitude
\begin{equation}
A_1\simeq 2k_pPr\left|\sin\frac{\Omega t}{2}\right| ,
\label{eq:claim}
\end{equation}
and $A_1$ does not exceed $2k_pPr$ however long the polish lasts. These are two assertions. The value \eqref{eq:claim} follows from an expansion to first order in $\Omega r/V$. The ceiling follows from the Fourier series of the sliding speed, and holds whenever $\Omega r<V$.

\paragraph{On the premises.}
First, each material point of the wafer face obeys Preston's law,
\begin{equation}
\frac{dh}{d\tau}=k_pP\,v ,
\label{eq:preston}
\end{equation}
where $h$ is the depth removed, counted positive, $\tau$ is the running time, and $v$ is the magnitude of the velocity of that point relative to the belt. Second, $k_p$ and $P$ are uniform over the face, constant in time and independent of $v$ and of the depth already removed. Their product is a pure number, the depth removed per unit distance slid. Third, the belt is a plane that covers the whole face and translates at constant velocity, while the wafer is a rigid disc that spins at constant $\Omega$ about a fixed centre. Fourth, removal starts at $\tau=0$ and stops at $\tau=t$. Fifth, the speed ratio
\begin{equation}
\varepsilon=\frac{\Omega r}{V}
\label{eq:eps}
\end{equation}
is less than 1 at every radius considered. By the first two premises, $h$ is $k_pP$ times the length of the track that the point draws on the belt, so the problem reduces to finding that length.

\paragraph{On the two angles.}
Take machine axes $x,y$ with the origin at the wafer centre, and let the belt move in the direction of $-y$. Let the wafer turn from $+x$ towards $+y$, with $\Omega>0$. The reflection $x\to-x$ reverses the spin and leaves the belt motion unchanged, so the opposite spin gives the mirror image of the same removal map.

A material point carries a fixed label $(r,\varphi)$, where $\varphi$ is its azimuth from the $x$ axis at $\tau=0$. Its azimuth in the machine at a later time is
\begin{equation}
\theta=\varphi+\Omega\tau .
\label{eq:theta}
\end{equation}
The sliding speed is a function of $\theta$, whereas the removal map belongs to the wafer and is a function of $\varphi$. The time integral of \eqref{eq:preston} is therefore taken at fixed $\varphi$. The amplitudes $A_n\ge0$ are defined by
\begin{equation}
h(r,\varphi,t)=\bar h+\sum_{n=1}^{\infty}A_n\cos\bigl[n(\varphi-\varphi_n)\bigr],
\label{eq:def}
\end{equation}
where $\bar h$ is the mean over the circle and the $\varphi_n$ are phases. With this convention the first harmonic measures $2A_1$ from peak to valley.

\paragraph{On the sliding speed.}
The point lies at $(r\cos\theta,\,r\sin\theta)$ and moves with velocity $\Omega r(-\sin\theta,\,\cos\theta)$. Subtracting the belt velocity $(0,-V)$ gives the relative velocity
\begin{equation}
\mathbf u=\bigl(-\Omega r\sin\theta,\;V+\Omega r\cos\theta\bigr).
\label{eq:u}
\end{equation}
On squaring and adding the components, the two terms in $\Omega^2r^2$ combine, and
\begin{equation}
v=V\,w(\theta),\qquad w(\theta)=\sqrt{1+2\varepsilon\cos\theta+\varepsilon^2}.
\label{eq:w}
\end{equation}
The speed is greatest, $V+\Omega r$, at $\theta=0$, where the wafer moves against the belt. It is least, $V-\Omega r$, at $\theta=\pi$, where the wafer moves with the belt.

\paragraph{On removing the square root.}
A vector is at least as long as any of its components, so \eqref{eq:u} gives $w\ge1+\varepsilon\cos\theta$. For any $q\ge-1$ one has $\sqrt{1+q}\le1+q/2$, because the square of the right side exceeds $1+q$ by $q^2/4$. With $q=2\varepsilon\cos\theta+\varepsilon^2$ this supplies an upper limit, and the two limits together read
\begin{equation}
0\le w-(1+\varepsilon\cos\theta)\le\frac{\varepsilon^2}{2}.
\label{eq:squeeze}
\end{equation}
To first order in $\varepsilon$, therefore, $v=V+\Omega r\cos\theta$. The component of the spin velocity along the belt enters at first order, and the component across the belt enters at second order.

\paragraph{On the time integral and the half angle.}
Insert the first-order speed and \eqref{eq:theta} into \eqref{eq:preston}, and call the resulting depth $h^{(1)}$:
\begin{equation}
\begin{aligned}
h^{(1)}&=k_pP\int_0^t\bigl[V+\Omega r\cos(\varphi+\Omega\tau)\bigr]\,d\tau\\
&=k_pPVt+k_pPr\bigl[\sin(\varphi+\Omega t)-\sin\varphi\bigr].
\end{aligned}
\label{eq:int}
\end{equation}
The factor $\Omega$ in the speed has cancelled against the factor $1/\Omega$ from the integration. The identity $\sin a-\sin b=2\sin\frac{a-b}{2}\cos\frac{a+b}{2}$ separates the dependence on $\varphi$ from the amplitude:
\begin{equation}
h^{(1)}=k_pPVt+2k_pPr\,\sin\frac{\Omega t}{2}\,\cos\left(\varphi+\frac{\Omega t}{2}\right).
\label{eq:first}
\end{equation}
Comparison with \eqref{eq:def} gives \eqref{eq:claim}. The modulus appears there because $A_1$ is non-negative by definition; a negative sine is absorbed by shifting $\varphi_1$ through $\pi$.

\paragraph{On the words ``incomplete turn''.}
Write $\Omega t=2\pi N+\beta$, with $N$ a whole number and $0\le\beta<2\pi$. The sine and the cosine in \eqref{eq:first} each acquire the factor $(-1)^N$, and the two factors cancel:
\begin{equation}
h^{(1)}-k_pPVt=2k_pPr\,\sin\frac{\beta}{2}\,\cos\left(\varphi+\frac{\beta}{2}\right).
\label{eq:beta}
\end{equation}
The $N$ complete turns have dropped out, and the azimuthal variation is set by the leftover angle $\beta$. Since $\sin(\beta/2)>0$ for $0<\beta<2\pi$, the deepest removal on the circle lies at $\varphi_1=-\beta/2$. By \eqref{eq:theta}, this is the point that passes the fastest position, $\theta=0$, halfway through the incomplete turn.

\paragraph{On the word ``tilt''.}
Introduce Cartesian coordinates fixed in the wafer, $X=r\cos\varphi$ and $Y=r\sin\varphi$. Expanding $\sin(\varphi+\Omega t)$ in \eqref{eq:int} gives
\begin{equation}
h^{(1)}=k_pPVt+k_pP\bigl[X\sin\Omega t-Y(1-\cos\Omega t)\bigr].
\label{eq:plane}
\end{equation}
This is linear in $X$ and $Y$, so at first order an initially flat face remains a plane and becomes inclined. Its slope is
\begin{equation}
\bigl|\nabla h^{(1)}\bigr|=k_pP\sqrt{2-2\cos\Omega t}=2k_pP\left|\sin\frac{\Omega t}{2}\right| ,
\label{eq:slope}
\end{equation}
the same at every point of the face. The factor $r$ in \eqref{eq:claim} is the lever arm of this slope.

\paragraph{On the absence of both speeds from the ceiling.}
The bracket in \eqref{eq:int}, multiplied by $r$, equals $y(t)-y(0)$, the net displacement of the point against the belt motion. To first order the distance slid is thus the belt travel $Vt$, which is common to all points, plus this displacement. The start and end positions of the point are joined by a chord of length $2r|\sin(\Omega t/2)|$, and the displacement is the projection of that chord on the $y$ axis. As $\varphi$ runs round the circle the chord takes every direction, so the largest projection equals its length. No chord is longer than the diameter, which gives the ceiling $k_pP\times2r$ without reference to $V$ or $\Omega$.

The first-order term is the integral of $dy/d\tau$ and depends on the end positions alone. It therefore keeps its form if the premise of constant spin is relaxed, with $\Omega t$ replaced by the total angle turned.

\paragraph{On ``however long'': what remains to be proved.}
Multiplying \eqref{eq:squeeze} by $k_pPV$ and integrating over time gives
\begin{equation}
0\le h-h^{(1)}\le\tfrac12k_pPVt\,\varepsilon^2=\tfrac12k_pPr\,\varepsilon\,\Omega t .
\label{eq:rem}
\end{equation}
This limit on the remainder grows in proportion to $t$, and it reaches $2k_pPr$ at $\Omega t=4/\varepsilon$. For any fixed $\varepsilon>0$, then, \eqref{eq:rem} leaves open whether a first harmonic accumulates in the remainder during a long polish. To settle this and obtain the amplitude, we resolve the speed \eqref{eq:w} into harmonics with all orders in $\varepsilon$ retained.

\paragraph{On the harmonics of the speed.}
The radicand in \eqref{eq:w} is the product of $1+\varepsilon e^{i\theta}$ and its complex conjugate. For $\varepsilon<1$ both factors have positive real parts, so with principal roots
\begin{equation}
w=\bigl(1+\varepsilon e^{i\theta}\bigr)^{1/2}\bigl(1+\varepsilon e^{-i\theta}\bigr)^{1/2}.
\label{eq:factor}
\end{equation}
Each factor is expanded by the binomial series, which converges absolutely for $|z|<1$:
\begin{equation}
(1+z)^{1/2}=\sum_{m=0}^{\infty}b_mz^m,\qquad b_0=1,\qquad b_{m+1}=\frac{\tfrac12-m}{m+1}\,b_m .
\label{eq:binom}
\end{equation}
The recurrence gives $b_1=1/2$, $b_2=-1/8$ and $b_3=1/16$. The product of the two series consists of the terms $b_lb_m\varepsilon^{l+m}e^{i(l-m)\theta}$, which absolute convergence allows us to regroup. Collecting those with $l-m=\pm n$ yields
\begin{equation}
\begin{gathered}
w=a_0+\sum_{n=1}^{\infty}a_n\cos n\theta ,\\
a_0=\sum_{m=0}^{\infty}b_m^2\,\varepsilon^{2m},\qquad
a_n=2\sum_{m=0}^{\infty}b_mb_{m+n}\,\varepsilon^{2m+n}\quad(n\ge1).
\end{gathered}
\label{eq:fourier}
\end{equation}
The moduli of the terms do not depend on $\theta$, so the convergence is uniform and the series may be integrated term by term.

\paragraph{On the sign of the corrections.}
For $m\ge1$ the ratio $b_{m+1}/b_m$ is negative and less than 1 in modulus. Hence $b_m$ has the sign $(-1)^{m-1}$, and $|b_m|$ decreases with $m$. For $m,n\ge1$ the ratio $b_{m+n}/b_n$ has the sign $(-1)^m$, so $b_mb_{m+n}/b_n$ is negative. Taking the term $m=0$ out of $a_n$ as a factor, we obtain
\begin{equation}
a_n=2b_n\varepsilon^ng_n,\qquad
g_n=1-\sum_{m=1}^{\infty}|b_m|\left|\frac{b_{m+n}}{b_n}\right|\varepsilon^{2m}.
\label{eq:g}
\end{equation}
Every correction lowers $g_n$, so $g_n\le1$. For a lower limit, set $z=-\varepsilon^2$ in \eqref{eq:binom}:
\begin{equation}
\sum_{m=1}^{\infty}|b_m|\,\varepsilon^{2m}=1-\sqrt{1-\varepsilon^2}\le\varepsilon^2 .
\label{eq:sum}
\end{equation}
Since $|b_{m+n}/b_n|<1$, it follows that $g_n\ge\sqrt{1-\varepsilon^2}>0$. For $n=1$ the ratio is at most $|b_2/b_1|=1/4$, which gives the sharper statement
\begin{equation}
1-\frac{\varepsilon^2}{4}\le g_1\le1,\qquad
g_1=1-\frac{\varepsilon^2}{8}-\frac{\varepsilon^4}{64}-\cdots .
\label{eq:g1}
\end{equation}

\paragraph{On the ceiling, with all orders retained.}
The identity that led to \eqref{eq:first} gives, for each $n\ge1$,
\begin{equation}
\int_0^t\cos\bigl[n(\varphi+\Omega\tau)\bigr]\,d\tau
=\frac{2}{n\Omega}\sin\frac{n\Omega t}{2}\,\cos\left[n\left(\varphi+\frac{\Omega t}{2}\right)\right].
\label{eq:intn}
\end{equation}
Thus harmonic $n$ of the speed feeds harmonic $n$ of the removal and no other, and its contribution is periodic in $t$. Insert \eqref{eq:fourier} and \eqref{eq:g} into \eqref{eq:preston}, and use $V\varepsilon/\Omega=r$:
\begin{equation}
h=k_pPVt\,a_0+k_pPr\sum_{n=1}^{\infty}\frac{4b_ng_n}{n}\,\varepsilon^{n-1}
\sin\frac{n\Omega t}{2}\,\cos\left[n\left(\varphi+\frac{\Omega t}{2}\right)\right].
\label{eq:full}
\end{equation}
With $b_1=1/2$, the term $n=1$ has the amplitude
\begin{equation}
\boxed{\,A_1=2k_pPr\,g_1\left|\sin\frac{\Omega t}{2}\right|\le2k_pPr\,}
\label{eq:result}
\end{equation}
for every $t$ and every $\varepsilon<1$, under the five premises. The factor $g_1$ does not depend on time. By \eqref{eq:g1}, $A_1$ falls short of the value \eqref{eq:claim} by a fraction of at most $\varepsilon^2/4$, whatever the duration of the polish. Because $g_1$ is positive, the phase $\varphi_1=-\beta/2$ is the same as at first order.

\paragraph{On the rest of the removal map.}
The term $n=2$ of \eqref{eq:full} has the amplitude $A_2=\tfrac14k_pPr\,\varepsilon g_2|\sin\Omega t|$. For all $n\ge2$ one has $4|b_n|/n\le1/4$ and $0<g_n\le1$, so a geometric series limits the higher harmonics together:
\begin{equation}
\sum_{n=2}^{\infty}A_n\le\frac{k_pPr}{4}\,\frac{\varepsilon}{1-\varepsilon}.
\label{eq:higher}
\end{equation}
The whole azimuthal variation is therefore bounded in time. The growing part of the remainder in \eqref{eq:rem} lies in the mean $\bar h=k_pPVt\,a_0$. The series for $a_0$ begins with $1+\varepsilon^2/4$ and has no negative term, so the mean exceeds the removal at the centre, $k_pPVt$, by
\begin{equation}
\bar h-k_pPVt=k_pPVt\,(a_0-1)\ge\frac{k_pP\,\Omega^2r^2t}{4V}.
\label{eq:bowl}
\end{equation}
This axisymmetric excess increases with radius and grows in proportion to $t$. It is larger than $2k_pPr$ once $\Omega t>8/\varepsilon$. The ceiling in \eqref{eq:result} thus limits the tilt and does not limit the difference between centre and edge.

\paragraph{On short polishes and the choice of stopping time.}
Dividing \eqref{eq:result} by $\bar h$ and using $g_1\le1\le a_0$ gives
\begin{equation}
\frac{A_1}{\bar h}\le\varepsilon\,\frac{|\sin(\Omega t/2)|}{\Omega t/2}\le\min\left(\varepsilon,\;\frac{2r}{Vt}\right).
\label{eq:rel}
\end{equation}
The last step uses $|\sin a|\le\min(|a|,1)$. The relative tilt is thus limited by the speed ratio in a short polish, and by the diameter of the circle divided by the belt travel in a long one.

At fixed $\Omega$, the amplitude $A_1$ is largest after an odd number of half turns. At $\Omega t=2\pi N$ every factor $\sin(n\Omega t/2)$ in \eqref{eq:full} is zero, and all harmonics vanish together. If the stopping time misses such a value by $\delta t$, then \eqref{eq:result} gives $A_1\le k_pPr\,\Omega|\delta t|$.

\paragraph{On the numbers for a short buff.}
Take a buff of 10 s with a wafer spin of 5 rpm. For a model polisher, assume a belt speed of 1 m/s, a pressure of 20 kPa, a Preston coefficient of 0.1 nm/(kPa\,m) and a wafer radius of 150 mm. The depths that follow belong to this model, and $r$ is taken at the rim.

The angular speed is 0.524 rad/s, so the speed ratio $\varepsilon$ is 0.0785. The wafer makes 0.833 of a turn, which means that $N=0$ and $\beta$ is 300 degrees, with $\sin(\beta/2)=1/2$. The centre loses 20 nm, and the ceiling $2k_pPr$ is 0.600 nm. Equation \eqref{eq:claim} gives half the ceiling, an amplitude of 0.300 nm. The inclined plane therefore spans 0.600 nm across the diameter, with the deepest removal at a wafer azimuth $\varphi$ of 210 degrees.

With all orders retained, $g_1$ is 0.99923 and \eqref{eq:result} gives 0.2998 nm for $A_1$, which is 1.50 per cent of the mean removal at the rim. The second harmonic has an amplitude of 5.09 pm, and \eqref{eq:higher} limits the sum of all harmonics above the first to 6.39 pm. The axisymmetric excess \eqref{eq:bowl} at the rim is 30.9 pm. The tilt amplitude is larger than this excess and the higher harmonics combined, so it is the leading departure from uniform removal in this buff. It vanishes, along with every other harmonic, if the turn is completed, either by polishing for 12 s at the same spin or by raising the spin to 6 rpm for the same 10 s.